# Why three second-order rate terms in HF oxide etching cannot be separated, part 2

The problem is whether etch rates of an oxide in aqueous HF can tell apart three contributions,

\[
r_D=k_D\,d,\qquad r_M=k_M\,m^2,\qquad r_P=k_P\,hb .
\]

Here \(h\), \(f\), \(m\), \(b\) and \(d\) are the concentrations of H\(^+\), F\(^-\), HF, HF\(_2^-\) and (HF)\(_2\) in mol/L, and each stands for its numerical value inside a logarithm or a power. Rates \(r\) are in nm/min. A bath is specified by its total fluoride \(C\) and its net concentration \(s\) of inert ions (cations minus anions, of unit charge), through the two balances

\[
C=f+m+2b+2d ,\qquad h+s=f+b .
\]

With \(c_i\) the concentration of species \(i\), \(\mu_i^\circ\) its standard chemical potential, \(R\) the gas constant and \(T\) the temperature, the ideal free energy per litre, divided by \(RT\), is

\[
g=\sum_i c_i\left(\frac{\mu_i^\circ}{RT}+\ln c_i-1\right)+\text{constant}.
\]

Minimizing it under the balances gives the equilibrium laws, with constants \(K_1\) (mol/L), \(K_2\) and \(K_d\) (both L/mol):

\[
hf=K_1m,\qquad b=K_2mf,\qquad d=K_dm^2 .
\]

Hence \(hb=K_1K_2m^2\), where \(K_1K_2\) is the constant of \(2\,\mathrm{HF}\rightleftharpoons\mathrm{H^+}+\mathrm{HF_2^-}\). With a monomer term (coefficient \(k_1\)) and a bifluoride term (coefficient \(k_b\)) included, the rate is

\[
r=k_1m+k_bb+\kappa m^2,\qquad
\kappa=k_M+K_dk_D+K_1K_2k_P .
\]

Only \(k_1\), \(k_b\) and \(\kappa\) can be found from rates. Single second-order terms replace one another when

\[
k_M=K_dk_D=K_1K_2k_P .
\]

The proof assumes an ideal solution, a fixed temperature, equilibrium among the three reactions where the oxide is attacked, and a surface factor common to the three terms. The example below uses \(K_1=7.0\times10^{-4}\) mol/L, \(K_2=4.0\) L/mol and \(K_d=0.1\) L/mol at 298.15 K, with \(k_1=8\) and \(k_b=40\) nm/min per mol/L and \(\kappa=4\) nm/min per (mol/L)\(^2\).

## A worked case and the limits of the result

The symbols \(h\), \(f\), \(m\), \(b\) and \(d\) are the concentrations of H\(^+\), F\(^-\), HF, HF\(_2^-\) and (HF)\(_2\). The bath has total fluoride \(C=f+m+2b+2d\) and net inert charge \(s=f+b-h\), positive for added fluoride salt and negative for added strong acid. In ideal solution \(hf=K_1m\), \(b=K_2mf\) and \(d=K_dm^2\), from which \(hb=K_1K_2m^2\). The rate law and its second-order coefficient are

\[
r=k_1m+k_bb+\kappa m^2,\qquad \kappa=k_M+K_dk_D+K_1K_2k_P .
\]

For an example, take thermally grown silicon dioxide in dilute HF at 298.15 K, with rough, rounded parameters: \(K_1=7.0\times10^{-4}\) mol/L, \(K_2=4.0\) L/mol and \(K_d=0.1\) L/mol. The dimer constant is the least certain of these. The rate coefficients are \(k_1=8\) and \(k_b=40\) nm/min per mol/L, and \(\kappa=4\) nm/min per (mol/L)\(^2\). If the second-order part is due to one term alone, the coefficient of that term must be

\[
k_D=\frac{4}{0.1}=40,\qquad k_M=4,\qquad
k_P=\frac{4}{2.80\times10^{-3}}=1428.6 ,
\]

the first in nm/min per mol/L and the other two in nm/min per (mol/L)\(^2\). The large value of \(k_P\) does not signify a large rate, because it multiplies a small product of concentrations.

Three baths are compared at the same total fluoride, \(C=1.0\) mol/L. One is plain HF, one contains 0.3 mol/L of strong acid, and in the third 0.3 mol/L of the fluoride is supplied as a salt with an inert cation. Minimizing the free energy under the two balances gives these concentrations in mol/L:

| Bath | \(h\) | \(m\) | \(b\) | \(d\) |
|---|---|---|---|---|
| plain | 0.04799 | 0.79055 | 0.03646 | 0.06250 |
| acid | 0.30837 | 0.84304 | 0.00645 | 0.07107 |
| salt | 0.00300 | 0.45877 | 0.19613 | 0.02105 |

The digits serve to let the arithmetic be followed; the parameters do not deserve them. For the plain bath \(f=0.01153\) mol/L, and the balances can be verified by hand:

\[
0.01153+0.79055+2(0.03646)+2(0.06250)=1.000,\qquad
0.01153+0.03646=0.04799 .
\]

The second-order part of the rate in the plain bath, in nm/min, comes out the same by the three routes:

\[
40(0.06250)=2.50,\qquad 4(0.62497)=2.50,\qquad
1428.6\,(1.7499\times10^{-3})=2.50 .
\]

Here 0.62497 is \(m^2\) and \(1.7499\times10^{-3}\) is \(hb\), both in (mol/L)\(^2\). Going from the plain to the acid bath multiplies \(h\) by 6.4 and \(b\) by 0.18. Their product rises by a factor of 1.137, from \(1.7499\times10^{-3}\) to \(1.9900\times10^{-3}\), and \(m^2\) rises by the same factor, from 0.62497 to 0.71071. Going from the plain to the salt bath divides \(h\) by 16 and multiplies \(b\) by 5.4. Both \(hb\) and \(m^2\) then fall to 0.337 of their former values.

The total rates, with the monomer, bifluoride and second-order parts in that order, are in nm/min

\[
\begin{aligned}
\text{plain:}\quad &6.32+1.46+2.50=10.28,\\
\text{acid:}\quad &6.74+0.26+2.84=9.84,\\
\text{salt:}\quad &3.67+7.85+0.84=12.36 .
\end{aligned}
\]

The unrounded total for the acid bath is 9.845. A mixed attribution does equally well. If the dimer, the squared monomer and the product carry shares of 0.2, 0.5 and 0.3, then \(k_D=8\), \(k_M=2\) and \(k_P=428.6\), and

\[
\kappa=2+0.1(8)+2.80\times10^{-3}(428.6)=2+0.8+1.2=4.0 .
\]

The rates are again 10.28, 9.85 and 12.36 nm/min. The salt bath etches fastest in this model although its second-order part is the smallest. Compared with the plain bath it loses 2.65 nm/min from the monomer term and 1.66 nm/min from the second-order part, and gains 6.39 nm/min from the bifluoride term.

A wider test used nine baths, with total fluoride of 0.1, 0.5 and 1.0 mol/L. Each total was taken plain, with 0.3 mol/L of strong acid, and with 30 % of the fluoride supplied as salt. The concentrations were obtained by minimizing the free energy, without using the equilibrium laws. The four attributions gave rates that agreed to better than one part in \(10^6\). Regression of the logarithms of the terms on \(\ln h\) and \(\ln f\) gave exponents of 2.000 and 2.000 for \(d\), \(m^2\) and \(hb\), and of 1.000 and 2.000 for \(b\).

The same baths show that the method can tell terms apart when they differ in composition. The best multiple of \(m^2\), in the least-squares sense, misses \(b\) by 93 % of the root-sum-square of \(b\) over the nine baths. When the five functions \(m\), \(b\), \(m^2\), \(d\) and \(hb\) are arranged as columns of unit length, the third singular value of the resulting matrix is 0.0945 of the largest, and the fourth is below \(10^{-6}\) of it. Five candidate terms thus supply three independent pieces of information, which are \(k_1\), \(k_b\) and \(\kappa\).

The first assumption to examine is ideality. Let \(\gamma\) be the activity coefficient of an ion of unit charge, and let neutral species keep an activity coefficient of one. The equilibrium laws hold for activities, so each ion concentration is replaced by \(\gamma\) times itself:

\[
(\gamma h)(\gamma f)=K_1m,\qquad \gamma b=K_2m(\gamma f),\qquad d=K_dm^2 .
\]

In the second law \(\gamma\) cancels, because F\(^-\) and HF\(_2^-\) have the same charge. The first gives \(hf=K_1m/\gamma^2\), and hence

\[
hb=K_2m\,(hf)=\frac{K_1K_2}{\gamma^2}\,m^2 .
\]

The dimer and the squared monomer remain proportional in this model, whereas the product of ion concentrations acquires a factor that depends on the bath.

To size the factor, the Davies equation is used. With the ionic strength \(I=\tfrac12\sum_iz_i^2c_i\), where \(z_i\) is the charge number, it reads

\[
\ln\gamma=-A\left(\frac{\sqrt I}{1+\sqrt I}-0.3\,I\right),\qquad A=1.1757 ,
\]

with \(I\) taken as its value in mol/L and \(A\) computed for water of relative permittivity 78.4. The ionic strength must be found together with \(\gamma\), because the non-ideal laws shift the concentrations. For the plain bath this gives \(I=0.0582\) (the ideal concentrations in the table would give 0.0480). Then \(\sqrt I=0.2412\) and

\[
\ln\gamma=-1.1757\,(0.1944-0.0175)=-0.208,\qquad
\gamma=0.812,\qquad \frac{1}{\gamma^2}=1.52 .
\]

In the acid bath \(I=0.315\) and \(1/\gamma^2=1.865\). In the salt bath \(I=0.3055\) and \(1/\gamma^2=1.862\). These ionic strengths come from a second minimization, with the Davies excess free energy included, and the concentrations it gave for the three baths confirmed the factor \(1/\gamma^2\).

Relative to the plain bath, the ratio \(hb/m^2\) has drifted by 23 % in both of the others. Suppose that \(k_P\) is fitted in the plain bath and then held fixed. In the acid bath the product term would exceed the squared-monomer term by 23 %. With the ideal concentrations this is about 0.65 nm/min in a total of 9.85, or 7 % of the rate. In the salt bath it is about 0.19 nm/min in 12.36, or 1.5 %. The product term, written in concentrations, can therefore be told apart in principle from the other two when \(\gamma\) varies from bath to bath. The dimer and the squared monomer still cannot be told apart from each other, as long as the neutral species keep an activity coefficient of one; if both had \(\log_{10}\gamma=0.1\,I\), the ratio \(d/m^2\) would shift by about 6 % between the plain and acid baths. The acid and salt baths also show how the distinction disappears again. Their proton concentrations differ by a factor of about 100 in the ideal calculation, but their ionic strengths are nearly equal, and their ratios \(hb/m^2\) agree to about 0.2 %. This close agreement belongs to the Davies equation, which ignores the identity of the ions; at this ionic strength the measured coefficients of real 1:1 electrolytes such as HCl and KCl differ enough to change \(1/\gamma^2\) by about 20 %. At constant ionic strength \(\gamma\) is constant in this model, and \(K_1K_2/\gamma^2\) takes the place of \(K_1K_2\).

Moreover, a drift of this kind does not by itself identify a mechanism. In transition-state theory the rate is a frequency \(\nu\) times the concentration \(c^\ddagger\) of an activated complex in equilibrium with the reactants. If the complex is formed from H\(^+\) and HF\(_2^-\), and has activity coefficient \(\gamma^\ddagger\) and formation constant \(K^\ddagger\), then

\[
\gamma^\ddagger c^\ddagger=K^\ddagger(\gamma h)(\gamma b),\qquad
r_P=\nu c^\ddagger=\frac{\nu K^\ddagger\gamma^2hb}{\gamma^\ddagger}
=\frac{\nu K^\ddagger K_1K_2\,m^2}{\gamma^\ddagger} .
\]

The factor \(\gamma^2\) has cancelled. A complex formed from two HF molecules gives a rate proportional to \(m^2/\gamma^\ddagger\), with its own activity coefficient. If the two coefficients vary in the same way from bath to bath, the two mechanisms are as indistinguishable as in ideal solution.

The second assumption is a fixed temperature. By the van 't Hoff law \(d\ln(K_1K_2)/dT=\Delta H/RT^2\), where \(\Delta H\) is the enthalpy of \(2\,\mathrm{HF}\rightleftharpoons\mathrm{H^+}+\mathrm{HF_2^-}\). With a rough value of \(-10\) kJ/mol, warming by 1 K lowers \(K_1K_2\) by 1.3 %. The conversion between \(k_P\) and \(k_M\) thus belongs to one temperature. A series of temperatures does not separate the terms automatically, however. Define an activation energy by \(E=RT^2\,d\ln k/dT\) for each coefficient. Taking the logarithmic derivative of \(k_M=K_1K_2k_P\) gives

\[
E_M=E_P+\Delta H .
\]

Either attribution fits the temperature dependence, with a different activation energy. A decision would need independent knowledge of \(E_M\) or \(E_P\).

Another assumption concerns the surface. A product term can arise when HF\(_2^-\) attacks surface sites that have taken up a proton. If protons bind to equivalent, independent sites with constant \(K_s\), the protonated fraction is \(\theta=K_sh/(1+K_sh)\), and the rate is proportional to

\[
\theta b=\frac{K_s\,hb}{1+K_sh} .
\]

For \(K_sh\ll1\) this is the product term. For \(K_sh\gg1\) the sites are saturated, the rate becomes proportional to \(b\) alone, and it can be told apart from \(m^2\). With a rough \(K_s=0.01\) L/mol, the acid bath has \(K_sh=0.0031\), and the denominator lowers the term by 0.31 %. This value of \(K_s\) is an assumption, and the effect depends strongly on it: \(K_s=1\) L/mol would lower the term in the acid bath by 24 %, and \(K_s=10\) L/mol by 76 %. Even saturation does not help if the competing mechanism is attack by the dimer on unprotonated sites. Their fraction is \(1-\theta=1/(1+K_sh)\), so the competing rate contains the same denominator, and the two remain proportional.

The remaining assumption is equilibrium at the place of attack. Dissolving one SiO\(_2\) unit to H\(_2\)SiF\(_6\) uses six HF. The salt bath, at 12.36 nm/min or \(2.06\times10^{-10}\) m/s, with \(3.66\times10^4\) mol of oxide per m\(^3\), draws a flux

\[
J=6\,(3.66\times10^4)(2.06\times10^{-10})=4.52\times10^{-5}\ \text{mol m}^{-2}\text{s}^{-1} .
\]

Across a stagnant film of thickness \(\delta=50\) µm, with diffusivity \(D=10^{-9}\) m\(^2\)/s, a steady flux needs a concentration difference \(J\delta/D=2.26\) mol/m\(^3\), or 0.0023 mol/L. This is 0.49 % of the monomer concentration in that bath. Such depletion changes the rate slightly but not the proportionality, provided that the species at the surface are in equilibrium with one another.

That proviso can be estimated too. Suppose that a disturbed concentration returns to equilibrium in a single time \(\tau\) (the three coupled reactions have several relaxation times; \(\tau\) stands for the slowest, which can be several times longer than that of any one reaction taken alone), and let \(u(x)\) be the deficit of a consumed species at distance \(x\) from the surface. In the steady state diffusion balances relaxation. If the species is removed with flux \(J_s\),

\[
D\,u''=\frac{u}{\tau},\qquad -D\,u'(0)=J_s .
\]

The solution that vanishes far away is \(u=u_0e^{-x/\lambda}\) with \(\lambda=\sqrt{D\tau}\). The boundary condition gives \(Du_0/\lambda=J_s\), or \(u_0=J_s\lambda/D\). For an assumed \(\tau=1\) µs, \(\lambda=32\) nm. If all the fluorine is taken up as HF\(_2^-\), then \(J_s=J/2\), and the largest relative deficit among the three baths is 0.0088 % of \(b\). Since \(u_0\) grows as \(\sqrt\tau\), a deficit of 1 % would require \(\tau\) to be larger by \((1/0.0088)^2\approx1.3\times10^4\), which is about 13 ms. Protons can set a tighter limit, because the salt bath has few of them. If one proton is removed with each HF\(_2^-\) and none is returned by the products, the deficit of \(h\) in that bath is 0.024 % for \(\tau=1\) µs, and it reaches 1 % at about 1.8 ms. With relaxation slower than some milliseconds, the species would therefore begin to act as separate reagents, and the proof would no longer apply.

Beside the real process, 1 mol/L of HF is about 2 % by weight, and an etch rate of roughly 10 nm/min for thermal oxide at room temperature is of the usual size. The division of that rate among the terms is a choice of parameters, not a measurement. Of the effects on proportionality sized here, with the temperature changed by only 1 K and \(K_s\) well below about 1 L/mol, non-ideality is the largest: 23 % of the second-order part, and up to about 7 % of the total rate in these baths. The Davies equation is itself a rough guide at 0.3 mol/L: the activity coefficients of HCl, NaCl or KCl at the same ionic strengths would give a drift between about 20 and 40 % in place of 23 %. Commercial buffered etchants contain several mol/L of ammonium fluoride, and neither the ideal laws nor this correction should be relied on there. The full set of computed values is in the numerical output.

## Numbers as computed

```
Temperature 298.15 K
K1 7.0e-04 mol/L, K2 4.0 L/mol, Kd 0.1 L/mol
K1*K2 2.80e-03 (dimensionless)
k1 8.0, kb 40.0 nm/min per mol/L
kappa = kM 4.0 nm/min per (mol/L)^2
kD if dimer alone 40.0 nm/min per mol/L
kP if product alone 1428.6 nm/min per (mol/L)^2
plain: total F 1.0, cation 0.0 mol/L
  H+ 0.04799, F- 0.01153, HF 0.79055 mol/L
  HF2- 0.03646, (HF)2 0.06250 mol/L
  [HF]^2 0.62497, [H+][HF2-] 1.7499e-03 (mol/L)^2
  second-order part 2.500 nm/min
  rate by dimer 10.2828, square 10.2828, product 10.2828 nm/min
acid: total F 1.0, cation -0.3 mol/L
  H+ 0.30837, F- 0.00191, HF 0.84304 mol/L
  HF2- 0.00645, (HF)2 0.07107 mol/L
  [HF]^2 0.71071, [H+][HF2-] 1.9900e-03 (mol/L)^2
  second-order part 2.843 nm/min
  rate by dimer 9.8453, square 9.8453, product 9.8453 nm/min
salt: total F 1.0, cation 0.3 mol/L
  H+ 0.00300, F- 0.10688, HF 0.45877 mol/L
  HF2- 0.19613, (HF)2 0.02105 mol/L
  [HF]^2 0.21047, [H+][HF2-] 5.8932e-04 (mol/L)^2
  second-order part 0.842 nm/min
  rate by dimer 12.3572, square 12.3572, product 12.3572 nm/min
Mixture shares dimer, square, product: [0.2 0.5 0.3]
Mixture rates [10.2828  9.8453 12.3572] nm/min
Number of baths tested 9
Largest relative rate spread below 1e-6: True
Exponents of h, f in (HF)2: 2.000, 2.000
Exponents of h, f in [HF]^2: 2.000, 2.000
Exponents of h, f in [H+][HF2-]: 2.000, 2.000
Exponents of h, f in HF2-: 1.000, 2.000
Third relative singular value 0.0945
Fourth relative singular value below 1e-6: True
Misfit of HF2- by [HF]^2: 93.4 %
Water permittivity 78.4, A (ln) 1.1757 (L/mol)^0.5
plain: I 0.0582 mol/L, gamma 0.8122, 1/gamma^2 1.5158, drift from plain 0.0 %
acid: I 0.3150 mol/L, gamma 0.7323, 1/gamma^2 1.8647, drift from plain 23.0 %
salt: I 0.3055 mol/L, gamma 0.7329, 1/gamma^2 1.8618, drift from plain 22.8 %
Enthalpy -10 kJ/mol: K1*K2 changes -1.34 % for +1 K
Ks 0.01 L/mol: site saturation at most 0.31 %
D 1e-09 m2/s, film 50 um, relaxation time 1 us
Oxide 3.661e+04 mol/m3, largest HF flux 4.52e-05 mol/m2/s
HF depletion at most 0.00226 mol/L, 0.49 %
Relaxation layer 31.6 nm, HF2- shift at most 0.0088 %
```
